\section*{Spin-lock-induced crossing and the two-thirds limit for nearly equivalent spins, part 1}

(Sections cited here and not found follow in the second part.)

\section{The crossing and the transfer to singlet order}

\subsection{Definitions and conventions}

The system is a pair of spins $1/2$ in a liquid, with dimensionless spin operators $\mathbf I_1$ and $\mathbf I_2$. The symbols are as follows.
\begin{itemize}
\item $J$ is the scalar coupling in Hz, taken positive until the sign is discussed.
\item $\Delta\nu>0$ is the difference of the two resonance frequencies in Hz, and $r=\Delta\nu/J$. The pair is nearly equivalent when $r\ll1$.
\item $\nu_n$ is the nutation frequency of the radiofrequency field in Hz.
\item $F_a=I_{1a}+I_{2a}$, with $a=x,y,z$, is a component of the total spin.
\item $\alpha$ and $\beta$ are the eigenstates of $I_z$ with eigenvalues $+1/2$ and $-1/2$. In a product such as $\alpha\beta$, spin 1 comes first.
\end{itemize}
Hamiltonians are divided by Planck's constant and are therefore in Hz. A constant Hamiltonian $H$ gives the propagator
\begin{equation}
U(t)=e^{-2\pi i H t},\qquad \rho(t)=U(t)\,\rho(0)\,U(t)^\dagger .
\end{equation}
Relaxation during the pulses is neglected. The pulse length found below must therefore be short compared with the relaxation times under the spin lock.

The numerical example uses the model values $J=20$ Hz and $\Delta\nu=2$ Hz, so that $r=0.1$. Values called exact come from the full four-level Hamiltonian defined next. They contain no relaxation, field inhomogeneity or further spins.

\subsection{The Hamiltonian in the rotating frame}

Let $\nu_0$ be the mean resonance frequency, and apply a field at this frequency along $x$. With $\varphi=2\pi\nu_0t$, the laboratory Hamiltonian is
\begin{equation}
H_{\rm lab}=\nu_0F_z+\frac{\Delta\nu}{2}(I_{1z}-I_{2z})+J\,\mathbf I_1\!\cdot\mathbf I_2+2\nu_n\cos\varphi\,F_x .
\end{equation}
The density operator in the rotating frame is $R\rho R^\dagger$ with $R=e^{i\varphi F_z}$. Differentiating $R$ subtracts $\nu_0F_z$ from the transformed Hamiltonian. The shift term commutes with $F_z$, and so does the scalar product $\mathbf I_1\cdot\mathbf I_2$, which is unchanged by a common rotation of both spins. The field term changes according to $RF_xR^\dagger=F_x\cos\varphi-F_y\sin\varphi$:
\begin{equation}
2\nu_n\cos\varphi\,(F_x\cos\varphi-F_y\sin\varphi)
=\nu_n\left[F_x(1+\cos2\varphi)-F_y\sin2\varphi\right].
\end{equation}
The terms at $2\nu_0$ average out because $\nu_0$ is far larger than $\nu_n$. What remains is
\begin{equation}
H=J\,\mathbf I_1\!\cdot\mathbf I_2+\frac{\Delta\nu}{2}D+\nu_nF_x,\qquad D=I_{1z}-I_{2z}.
\label{eq:H}
\end{equation}

In the high-temperature limit the equilibrium density operator is a multiple of the identity plus a small term proportional to $F_z$. The identity does not evolve and carries no signal. A short $90^\circ$ pulse about $y$ turns $F_z$ into $F_x$. Dropping the common small factor, the initial deviation density operator is
\begin{equation}
\rho_0=F_x .
\end{equation}
Its diagonal elements are population deviations in units of the dropped factor and may be negative. For $\nu_0>0$ that factor is itself negative, because the state of lower energy is the more populated. The words excess and deficit below refer to $\rho_0$ as written; for the actual populations they are then interchanged. The yields, being ratios, do not depend on this sign.

\subsection{States and energies without the shift difference}

The field points along $x$, so the triplet states are best quantised along $x$. Define $|\pm\rangle=(\alpha\pm\beta)/\sqrt2$, for which $I_x|\pm\rangle=\pm\tfrac12|\pm\rangle$. The four states are
\begin{align}
|T_+\rangle&=|{+}{+}\rangle, & |T_0\rangle&=\frac{|{+}{-}\rangle+|{-}{+}\rangle}{\sqrt2},\\
|T_-\rangle&=|{-}{-}\rangle, & |S\rangle&=\frac{\alpha\beta-\beta\alpha}{\sqrt2}.
\end{align}
For the triplet, $F_x|T_m\rangle=m|T_m\rangle$ with $m=+1,0,-1$. The singlet has zero total spin, so $F_x|S\rangle=0$.

From $\mathbf F^2=\mathbf I_1^2+\mathbf I_2^2+2\,\mathbf I_1\cdot\mathbf I_2$ and $\mathbf I_k^2=3/4$,
\begin{equation}
\mathbf I_1\!\cdot\mathbf I_2=\tfrac12\left(\mathbf F^2-\tfrac32\right).
\end{equation}
The triplet has $\mathbf F^2=2$ and gives $+1/4$; the singlet has $\mathbf F^2=0$ and gives $-3/4$. For $\Delta\nu=0$ the energies are therefore
\begin{equation}
E(T_m)=\frac J4+m\nu_n,\qquad E(S)=-\frac{3J}{4}.
\end{equation}
The spin lock lowers $T_-$ and leaves the singlet where it is. The two levels meet when $J/4-\nu_n=-3J/4$, that is, when
\begin{equation}
\nu_n=J .
\end{equation}
At this point $T_0$ lies $J$ above the crossing pair and $T_+$ lies $2J$ above it.

\subsection{The coupling produced by the shift difference}

A crossing transfers population only if something couples the two levels. The operator $D$ acts on the product states as $D\alpha\beta=\alpha\beta$, $D\beta\alpha=-\beta\alpha$ and $D\alpha\alpha=D\beta\beta=0$. Hence
\begin{equation}
D|S\rangle=\frac{\alpha\beta+\beta\alpha}{\sqrt2}\equiv|T_0^z\rangle ,
\end{equation}
the middle triplet state quantised along $z$. To express it in the $x$-quantised states, expand
\begin{align}
|T_+\rangle&=\tfrac12(\alpha\alpha+\alpha\beta+\beta\alpha+\beta\beta),\\
|T_-\rangle&=\tfrac12(\alpha\alpha-\alpha\beta-\beta\alpha+\beta\beta).
\end{align}
Subtraction leaves $\alpha\beta+\beta\alpha$, so that
\begin{equation}
|T_0^z\rangle=\frac{|T_+\rangle-|T_-\rangle}{\sqrt2}.
\end{equation}
Multiplying by $\Delta\nu/2$ gives the matrix elements
\begin{equation}
\langle T_\pm|\tfrac{\Delta\nu}{2}D|S\rangle=\pm g,\qquad g=\frac{\Delta\nu}{2\sqrt2},
\qquad \langle T_0|\tfrac{\Delta\nu}{2}D|S\rangle=0 .
\end{equation}
In the example $g=2/(2\sqrt2)=0.707$ Hz.

Exchange of the two spins reverses the sign of $D$. The triplet states are symmetric under exchange, so $D$ has no elements between them; its diagonal element in the singlet vanishes for the same reason. Thus $T_0$ is an eigenstate of $H$, and in the order $(T_+,S,T_-)$ the rest of the Hamiltonian is
\begin{equation}
H=\begin{pmatrix}
J/4+\nu_n & g & 0\\
g & -3J/4 & -g\\
0 & -g & J/4-\nu_n
\end{pmatrix}.
\label{eq:three}
\end{equation}
No approximation has been made in passing from Eq.~\eqref{eq:H} to this matrix.

\subsection{The two-level transfer and its duration}

Near the match, $T_+$ is separated from the singlet by about $2J$, much more than $g$. To leading order it can be left out. Let $\delta=\nu_n-J$. Since $E(S)-E(T_-)=\delta$, the block for $(S,T_-)$ is its mean energy plus
\begin{equation}
h=\frac12\begin{pmatrix}\delta&-\Omega\\-\Omega&-\delta\end{pmatrix},
\qquad \Omega=2g=\frac{\Delta\nu}{\sqrt2}.
\end{equation}
Squaring the matrix gives $h^2=\Omega_e^2/4$ times the identity, with $\Omega_e=\sqrt{\Omega^2+\delta^2}$. In the exponential series the even powers therefore sum to a cosine and the odd powers to a sine:
\begin{equation}
e^{-2\pi iht}=\cos(\pi\Omega_et)-\frac{2ih}{\Omega_e}\sin(\pi\Omega_et).
\label{eq:u2}
\end{equation}
The off-diagonal element gives the probability of passing from $T_-$ to $S$:
\begin{equation}
p(t)=\frac{\Omega^2}{\Omega^2+\delta^2}\,\sin^2\!\left(\pi\sqrt{\Omega^2+\delta^2}\;t\right).
\label{eq:p}
\end{equation}
At the match, $\delta=0$ and $p=\sin^2(\pi\Omega t)$. The first complete transfer occurs when $\pi\Omega\tau=\pi/2$:
\begin{equation}
\boxed{\;\tau=\frac1{2\Omega}=\frac{1}{\sqrt2\,\Delta\nu}\;}
\label{eq:tau}
\end{equation}

For the example, $\Omega=2/\sqrt2=1.414$ Hz and $\tau=1/(2\times1.414)=0.354$ s. The first maximum found by exact propagation lies at the same time to three figures.

The duration depends on $\Delta\nu$, while the required field strength depends on $J$. As $\Delta\nu\to0$ the coupling vanishes and $\tau$ grows without limit: truly equivalent spins cannot be transferred in this way. In practice both relaxation during the lock and errors in the lock field limit how small $\Delta\nu$ may be. A lock longer than $\tau$ returns population from the singlet to $T_-$, and at $2\tau$ the two-level transfer is zero again.

\subsection{How much singlet order is made}

Let $P_S=|S\rangle\langle S|$ and $P_T=1-P_S$ be the projectors on the singlet and on the triplet. Singlet order is the difference between the singlet population and the mean triplet population, represented by
\begin{equation}
Q=P_S-\frac{P_T}{3}=\frac43P_S-\frac13 .
\label{eq:Q}
\end{equation}
Because $\mathbf I_1\cdot\mathbf I_2=\tfrac14P_T-\tfrac34P_S=\tfrac14-P_S$, it can also be written $Q=-\tfrac43\,\mathbf I_1\cdot\mathbf I_2$. Its trace is zero, and $\mathrm{Tr}\,Q^2=1+3\times\tfrac19=\tfrac43$.

The coefficient of $Q$ in a traceless operator $\rho$ is
\begin{equation}
c=\frac{\mathrm{Tr}(Q\rho)}{\mathrm{Tr}\,Q^2}
=\frac{\tfrac43\langle S|\rho|S\rangle}{\tfrac43}=\langle S|\rho|S\rangle .
\label{eq:c}
\end{equation}
It is simply the population deviation of the singlet.

The initial operator is $F_x=|T_+\rangle\langle T_+|-|T_-\rangle\langle T_-|$. In the two-level description the pulse leaves $T_+$ alone apart from a phase, and takes $T_-$ to $a|T_-\rangle+b|S\rangle$ with $|b|^2=p$. The result is
\begin{align}
\rho_1={}&|T_+\rangle\langle T_+|-(1-p)|T_-\rangle\langle T_-|-p|S\rangle\langle S|\nonumber\\
&-\left(ab^*|T_-\rangle\langle S|+a^*b|S\rangle\langle T_-|\right).
\label{eq:rho1}
\end{align}
Equation~\eqref{eq:c} gives $c=-p$. The sign is negative because $T_-$ began with a population deficit, and the crossing moves this deficit into the singlet.

\subsection{Corrections from the distant triplet level}

The level $T_+$ shifts the match and slightly reduces the transfer. Both effects follow from perturbation theory in
\begin{equation}
\varepsilon=\frac{g}{2J}=\frac{r}{4\sqrt2}.
\end{equation}

\paragraph{Position and size of the gap.} The coupling $g$ to a level about $2J$ higher lowers the singlet by
\begin{equation}
s=\frac{g^2}{2J}=\frac{\Delta\nu^2}{16J}.
\end{equation}
There is no direct coupling between $T_+$ and $T_-$, so $T_-$ has no corresponding shift. The crossing condition becomes $J/4-\nu_n=-3J/4-s$, or $\nu_n=J+s$. In the example $s=4/320=0.0125$ Hz, and the exact spectrum has its smallest gap $0.0125$ Hz above $J$. To first order the singlet becomes $|\tilde S\rangle=|S\rangle-\varepsilon|T_+\rangle$. Normalisation reduces its overlap with $S$, and hence the gap, by the factor $1-\varepsilon^2/2$. This accounts for the exact gap of $1.4140$ Hz against $\Omega=1.4142$ Hz.

\paragraph{Transfer at $\nu_n=J$ and $t=\tau$.} Define the net transfer as minus the singlet population deviation after the pulse:
\begin{equation}
q=-\langle S|UF_xU^\dagger|S\rangle
=|\langle S|U|T_-\rangle|^2-|\langle S|U|T_+\rangle|^2 .
\label{eq:q}
\end{equation}
Three losses contribute at order $r^2$.
\begin{enumerate}
\item The singlet lies $s$ below $T_-$, so the block is detuned by $-s$. At $t=\tau$ the cosine in Eq.~\eqref{eq:u2} is of order $r^2$, and the diagonal sine term leaves $T_-$ with probability $(s/\Omega)^2$. Since $s/\Omega=\sqrt2\,r/16$, this is $r^2/128$.
\item The transferred state is $\tilde S$, which contains $T_+$ with amplitude $-\varepsilon$. Thus $T_-$ leaks to $T_+$ with probability $\varepsilon^2=r^2/32$.
\item The upper eigenstate is $|\tilde T_+\rangle=|T_+\rangle+\varepsilon|S\rangle$, so initially $|T_+\rangle=|\tilde T_+\rangle-\varepsilon|\tilde S\rangle$ to first order. At $\tau$ the first part has amplitude $\varepsilon$ in $S$, up to a phase. The second part has gone to $T_-$. Hence $T_+$ leaks to $S$ with probability $r^2/32$.
\end{enumerate}
The first two reduce the first term of Eq.~\eqref{eq:q}, and the third is the second term. Together,
\begin{equation}
q\simeq1-\frac{r^2}{128}-\frac{r^2}{32}-\frac{r^2}{32}=1-\frac{9r^2}{128}.
\label{eq:qr}
\end{equation}
For $r=0.1$ this is $0.9993$, as is the exact value. A test at $r=0.005$ gives $(1-q)/r^2=0.0704$, compared with $9/128=0.0703$. The two-level result is therefore the leading term of an expansion in $r$; its error grows with $r$, apart from small ripples. At the same field $\nu_n=J$ and duration $\tau$, exact propagation gives $q=0.93$ for $r=1$ but only $0.40$ for $r=3$, where the two-level value is still $1$.

\section{Storage, return and the limit on the yield}

\subsection{Results carried over}

The triplet states $T_+$, $T_0$ and $T_-$ are quantised along the lock axis $x$, and $S$ is the singlet. Magnetisation is $F_x=|T_+\rangle\langle T_+|-|T_-\rangle\langle T_-|$, and singlet order is $Q=P_S-P_T/3=\tfrac43P_S-\tfrac13$. A lock with $\nu_n=J$ exchanges $S$ and $T_-$ in $\tau=1/(\sqrt2\,\Delta\nu)$. Its two-level transfer probability is $p$, with splitting $\Omega=\Delta\nu/\sqrt2$ and nutation error $\delta=\nu_n-J$. Starting from $F_x$, the pulse leaves the singlet population deviation $-p$, or $-q$ when all four levels are kept. The example has $J=20$ Hz, $\Delta\nu=2$ Hz and $r=\Delta\nu/J=0.1$.

A lock with $\nu_n=J$ and length $\tau=1/(\sqrt2\,\Delta\nu)$ moves the population deficit of $T_-$ into the singlet, almost completely when $r\ll1$. It remains to find what survives storage, how much magnetisation a second pulse recovers, and what limits that yield.

Numerical values quoted here were computed with a short program.
